# Bond direction and axial channelling in silicon: verification in Python

```python
"""Axial channelling in silicon: which atomic row repels a fast ion most?

Result under test: the row potential is U(r) = (1/d) * integral V dz, with d the
MEAN atomic spacing of the row, so U110/U111 = sqrt(3/2) at equal r although the
nearest-neighbour bonds lie along 111. The critical angle is sqrt(U(rho)/E).
Symbols: V screened ion-atom potential, r distance from the row, E ion energy,
rho closest allowed approach, u one-dimensional rms thermal displacement.
Energies are in eV, lengths in angstrom, angles in radians unless printed.
"""
from math import gcd
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial.distance import pdist
from scipy.special import k0, k1

BOHR = const.physical_constants["Bohr radius"][0] * 1e10
HARTREE = const.physical_constants["Hartree energy in eV"][0]
Z_ION, Z_SI = 5, 14
MASS_ION, MASS_SI = 11.0, 28.0          # mass numbers
A_LAT = 5.431                           # lattice constant
ENERGY = 1.0e6
U_RMS, U_HOT = 0.075, 0.11              # rough values, room temperature and hot
STOPPING = 50.0                         # rough electronic stopping, eV/angstrom
RHO = np.sqrt(2) * U_RMS
COULOMB = Z_ION * Z_SI * HARTREE * BOHR

# Universal (ZBL) screening: weights and inverse lengths
ALPHA = np.array([0.18175, 0.50986, 0.28022, 0.02817])
A_SCREEN = 0.8854 * BOHR / (Z_ION**0.23 + Z_SI**0.23)
B_INV = np.array([3.19980, 0.94229, 0.40290, 0.20162]) / A_SCREEN
assert abs(ALPHA.sum() - 1) < 1e-4

# Moliere screening with the Firsov length, for comparison
ALPHA_M = np.array([0.10, 0.55, 0.35])
A_FIRSOV = 0.8853 * BOHR / (np.sqrt(Z_ION) + np.sqrt(Z_SI))**(2 / 3)
B_MOL = np.array([6.0, 1.2, 0.3]) / A_FIRSOV


def pair_potential(R):
    return COULOMB / R * sum(a * np.exp(-b * R) for a, b in zip(ALPHA, B_INV))


def line_integral(r, alpha=ALPHA, b_inv=B_INV):
    """Integral of V along a straight line at distance r from one atom."""
    return 2 * COULOMB * sum(a * k0(b * r) for a, b in zip(alpha, b_inv))


def kick_integral(r):
    """Integral of the transverse force along the same line."""
    return 2 * COULOMB * sum(a * b * k1(b * r) for a, b in zip(ALPHA, B_INV))


# The eight atoms of the cubic cell, in quarters of the lattice constant
FCC = [(0, 0, 0), (2, 2, 0), (2, 0, 2), (0, 2, 2)]
CELL = FCC + [tuple(c + 1 for c in s) for s in FCC]
CELL_SET = {tuple(c % 4 for c in s) for s in CELL}


def row_sites(hkl):
    """Atom positions along the row through the origin, and the repeat length."""
    step = np.linalg.norm(hkl) * A_LAT / 4
    hits = [t for t in range(4) if tuple(t * c % 4 for c in hkl) in CELL_SET]
    return np.array(hits) * step, 4 * step


AXES = {"110": (1, 1, 0), "111": (1, 1, 1), "100": (1, 0, 0)}
gaps, spacing, u_row = {}, {}, {}
for name, hkl in AXES.items():
    sites, period = row_sites(hkl)
    gaps[name] = np.diff(np.append(sites, period))
    spacing[name] = period / len(sites)
    u_row[name] = line_integral(RHO) / spacing[name]

# Nearest-neighbour distance found from the crystal itself
shifts = [(i, j, k) for i in range(-3, 4) for j in range(-3, 4)
          for k in range(-3, 4)]
atoms = np.array([[s[m] / 4 + t[m] for m in range(3)]
                  for t in shifts for s in CELL]) * A_LAT
dist = np.linalg.norm(atoms, axis=1)
bond = dist[dist > 1e-6].min()
assert abs(gaps["111"].min() - bond) < 1e-9
assert abs(gaps["111"].max() - 3 * bond) < 1e-9

# No row has a smaller mean spacing than 110; general rule for all-odd indices
n_directions = 0
for h in range(0, 8):
    for k in range(0, h + 1):
        for l in range(0, k + 1):
            if h == 0 or gcd(gcd(h, k), l) != 1:
                continue
            sites, period = row_sites((h, k, l))
            mean = period / len(sites)
            n_directions += 1
            all_odd = h % 2 and k % 2 and l % 2
            assert (len(np.unique(np.round(np.diff(np.append(sites, period)),
                                           8))) == 2) == bool(all_odd)
            if all_odd:
                assert abs(mean - A_LAT * np.sqrt(h*h + k*k + l*l) / 2) < 1e-9
            if (h, k, l) != (1, 1, 0):
                assert mean > spacing["110"] + 0.1

# Row potential from its definition: explicit atoms averaged over one period
direct = {}
for name, hkl in AXES.items():
    sites, period = row_sites(hkl)
    z = np.arange(6000) * period / 6000
    total = np.zeros_like(z)
    for image in range(-4, 5):
        for site in sites:
            total += pair_potential(np.hypot(RHO, z - site - image * period))
    direct[name] = total.mean()
    assert abs(direct[name] / u_row[name] - 1) < 1e-6
ratio_u = direct["110"] / direct["111"]
assert abs(ratio_u - np.sqrt(1.5)) < 1e-5

# Kick formula against the integrated finite-difference force
for x in (RHO, 0.4):
    h = 1e-4
    force = lambda z: (pair_potential(np.hypot(x - h, z))
                       - pair_potential(np.hypot(x + h, z))) / (2 * h)
    numeric = 2 * (quad(force, 0, 1, limit=200)[0]
                   + quad(force, 1, 20, limit=200)[0])
    assert abs(numeric / kick_integral(x) - 1) < 1e-4


def stays_outside(psi, energy, row_gaps, n_phase=200):
    """Head-on approach to a row of separate atoms, all starting phases."""
    period = row_gaps.sum()
    x = 3.0 + psi * period * np.arange(n_phase) / n_phase
    slope = np.full(n_phase, -psi)
    n = 0
    while np.any(slope < 0):
        x = x + slope * row_gaps[n % len(row_gaps)]
        if np.any(x < RHO):
            return False
        slope = slope + kick_integral(x) / (2 * energy)
        n += 1
    return True


def discrete_angle(energy, row_gaps):
    guess = np.sqrt(line_integral(RHO) / row_gaps.mean() / energy)
    low, high = 0.05 * guess, 1.5 * guess
    assert stays_outside(low, energy, row_gaps)
    assert not stays_outside(high, energy, row_gaps)
    for _ in range(17):
        middle = (low + high) / 2
        if stays_outside(middle, energy, row_gaps):
            low = middle
        else:
            high = middle
    return low


E_LOW, E_LIMIT = 5.0e4, 3.0e7
psi_cont = {n: np.sqrt(u_row[n] / ENERGY) for n in AXES}
psi_disc = {n: discrete_angle(ENERGY, gaps[n]) for n in AXES}
psi_low = {n: discrete_angle(E_LOW, gaps[n]) for n in AXES}
limit_ratio = {}
for name in AXES:
    limit_ratio[name] = (discrete_angle(E_LIMIT, gaps[name])
                         / np.sqrt(u_row[name] / E_LIMIT))
    assert abs(limit_ratio[name] - 1) < 0.005
even_111 = discrete_angle(ENERGY, np.array([spacing["111"]]))
assert psi_disc["111"] < even_111            # uneven gaps weaken the row
assert psi_disc["110"] > psi_disc["111"]
assert psi_low["110"] > psi_low["111"]


def crystal_barrier(hkl, mean_spacing):
    """Barrier from channel minimum to rho from a row, all rows included."""
    axis = np.array(hkl) / np.linalg.norm(hkl)
    e1 = np.cross(axis, [0.0, 0.0, 1.0] if hkl[2] == 0 else [1.0, -1.0, 0.0])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(axis, e1)
    flat = np.round(np.column_stack([atoms @ e1, atoms @ e2]), 5) + 0.0
    rows = np.unique(flat, axis=0)
    rows = rows[np.linalg.norm(rows, axis=1) < 12]
    assert pdist(rows).min() > 1.0
    density = 8 * mean_spacing / A_LAT**3
    assert abs(len(rows) / (np.pi * 144) / density - 1) < 0.1

    def distances(points):
        return np.linalg.norm(points[:, None, :] - rows[None, :, :], axis=2)

    line = np.arange(-4, 4.001, 0.1) + 0.013   # offset avoids row centres
    grid = np.array([(p, q) for p in line for q in line])
    grid_dist = distances(grid)
    potential = line_integral(grid_dist).sum(axis=1) / mean_spacing
    best = potential.argmin()
    phi = 2 * np.pi * np.arange(24) / 24
    ring = RHO * np.column_stack([np.cos(phi), np.sin(phi)])
    top = (line_integral(distances(ring)).sum(axis=1) / mean_spacing).mean()
    return top - potential[best], potential[best], grid_dist[best].min()


crystal = {n: crystal_barrier(AXES[n], spacing[n]) for n in AXES}
assert crystal["110"][0] > crystal["111"][0] > crystal["100"][0]

# The mistaken estimate and the sizes of neglected effects
u_false = line_integral(RHO) / bond
u_hot = line_integral(np.sqrt(2) * U_HOT) / spacing["110"]
u_moliere = line_integral(RHO, ALPHA_M, B_MOL) / spacing["110"]
recoil = kick_integral(RHO)**2 * MASS_ION / (4 * ENERGY * MASS_SI)
path = 2.0 / psi_cont["110"]                 # in and out over 1 angstrom
loss = STOPPING * path

deg = np.degrees
print(f"Lattice constant: {A_LAT:.3f} angstrom")
print(f"Boron energy: {ENERGY:.0f} eV")
print(f"Thermal displacement u (rough): {U_RMS:.3f} angstrom")
print(f"Closest allowed approach rho: {RHO:.4f} angstrom")
print(f"ZBL screening length: {A_SCREEN:.4f} angstrom")
print(f"Z1*Z2*e^2: {COULOMB:.1f} eV angstrom")
print(f"Bond length: {bond:.3f} angstrom")
print(f"111 gaps: {gaps['111'][0]:.3f} and {gaps['111'][1]:.3f} angstrom")
print(f"Directions searched for a denser row: {n_directions}")
for n in AXES:
    print(f"{n} mean spacing: {spacing[n]:.3f} angstrom"
          f" = {spacing[n] / 10:.4f} nm")
    print(f"{n} row potential at rho: {u_row[n]:.1f} eV")
    print(f"{n} critical angle, continuum: {deg(psi_cont[n]):.3f} deg")
    print(f"{n} critical angle, separate atoms: {deg(psi_disc[n]):.3f} deg")
    print(f"{n} same at {E_LOW:.0f} eV: {deg(psi_low[n]):.3f} deg"
          f" (continuum {deg(np.sqrt(u_row[n] / E_LOW)):.3f} deg)")
    print(f"{n} separate/continuum at {E_LIMIT:.0f} eV: {limit_ratio[n]:.4f}")
    print(f"{n} crystal barrier: {crystal[n][0]:.1f} eV,"
          f" channel minimum {crystal[n][1]:.2f} eV")
    print(f"{n} minimum to nearest row: {crystal[n][2]:.2f} angstrom")
print(f"Potential ratio 110/111, direct average: {ratio_u:.4f}")
print(f"Angle ratio 110/111, continuum: "
      f"{psi_cont['110'] / psi_cont['111']:.4f}")
print(f"Angle ratio 110/111, separate atoms: "
      f"{psi_disc['110'] / psi_disc['111']:.4f}")
print(f"Angle ratio 110/111 at {E_LOW:.0f} eV: "
      f"{psi_low['110'] / psi_low['111']:.4f}")
print(f"Barrier ratio 110/111, whole crystal: "
      f"{crystal['110'][0] / crystal['111'][0]:.4f}")
print(f"111 angle if evenly spaced: {deg(even_111):.3f} deg")
print(f"False 111 potential from bond length: {u_false:.1f} eV")
print(f"False 111 critical angle: {deg(np.sqrt(u_false / ENERGY)):.3f} deg")
print(f"110 potential, hot wafer (u = {U_HOT:.2f} angstrom): {u_hot:.1f} eV")
print(f"110 potential, Moliere-Firsov: {u_moliere:.1f} eV")
print(f"Kick at rho, one atom: {deg(kick_integral(RHO) / 2 / ENERGY):.3f} deg")
print(f"Silicon recoil energy at rho: {recoil:.1f} eV")
print(f"Stopping (rough): {STOPPING:.0f} eV/angstrom")
print(f"Path of one deflection: {path:.0f} angstrom")
print(f"Energy lost on that path: {loss:.0f} eV"
      f" = {100 * loss / ENERGY:.2f} percent")
print("all good")
```

Running it gives:

```
Lattice constant: 5.431 angstrom
Boron energy: 1000000 eV
Thermal displacement u (rough): 0.075 angstrom
Closest allowed approach rho: 0.1061 angstrom
ZBL screening length: 0.1427 angstrom
Z1*Z2*e^2: 1008.0 eV angstrom
Bond length: 2.352 angstrom
111 gaps: 2.352 and 7.055 angstrom
Directions searched for a denser row: 88
110 mean spacing: 3.840 angstrom = 0.3840 nm
110 row potential at rho: 415.8 eV
110 critical angle, continuum: 1.168 deg
110 critical angle, separate atoms: 1.163 deg
110 same at 50000 eV: 4.659 deg (continuum 5.225 deg)
110 separate/continuum at 30000000 eV: 0.9997
110 crystal barrier: 415.8 eV, channel minimum 5.26 eV
110 minimum to nearest row: 2.03 angstrom
111 mean spacing: 4.703 angstrom = 0.4703 nm
111 row potential at rho: 339.5 eV
111 critical angle, continuum: 1.056 deg
111 critical angle, separate atoms: 1.042 deg
111 same at 50000 eV: 3.652 deg (continuum 4.721 deg)
111 separate/continuum at 30000000 eV: 0.9995
111 crystal barrier: 329.9 eV, channel minimum 12.68 eV
111 minimum to nearest row: 1.27 angstrom
100 mean spacing: 5.431 angstrom = 0.5431 nm
100 row potential at rho: 294.0 eV
100 critical angle, continuum: 0.982 deg
100 critical angle, separate atoms: 0.976 deg
100 same at 50000 eV: 3.780 deg (continuum 4.393 deg)
100 separate/continuum at 30000000 eV: 0.9996
100 crystal barrier: 286.1 eV, channel minimum 11.79 eV
100 minimum to nearest row: 1.33 angstrom
Potential ratio 110/111, direct average: 1.2247
Angle ratio 110/111, continuum: 1.1067
Angle ratio 110/111, separate atoms: 1.1164
Angle ratio 110/111 at 50000 eV: 1.2759
Barrier ratio 110/111, whole crystal: 1.2604
111 angle if evenly spaced: 1.050 deg
False 111 potential from bond length: 678.9 eV
False 111 critical angle: 1.493 deg
110 potential, hot wafer (u = 0.11 angstrom): 287.0 eV
110 potential, Moliere-Firsov: 444.4 eV
Kick at rho, one atom: 0.379 deg
Silicon recoil energy at rho: 17.2 eV
Stopping (rough): 50 eV/angstrom
Path of one deflection: 98 angstrom
Energy lost on that path: 4904 eV = 0.49 percent
all good
```
